**Squared-cosine law for beta-silyl cation stabilisation**

The program tests D(θ) = (3/2)A_H + (A_Si − A_H)cos²θ, where θ is the angle between the empty p axis and the Cα–Cβ–Si plane, D is the hyperconjugative stabilisation, and A_Si and A_H are the contributions of one aligned C–Si or C–H bond. It asserts the cosine law for the overlap against two-centre integrals, and the second-order energy and the three-donor sum against matrix diagonalisation. For H3Si–CH2–CH2(+) at the RHF/6-31G(d) level with rigid rotation, it obtains D by deleting the functions on Cα that are odd in the cation plane. It asserts that D stays within 10% of its amplitude, and the total energy within 15% of the barrier, of laws fixed by the end points; the largest deviations found are 4.4% and 4.2%. The amplitude A_Si − A_H is 54.0 kJ/mol, and the ethyl cation, with three equal donors, shows almost no torsional change in D. The coupling K follows cos θ closely, but the estimate 2K0²/Δ, with K0 the coupling at θ = 0 and Δ the orbital gap, gives only 18.3 kJ/mol against an inferred A_Si of 87.2 kJ/mol. The printed gap is a difference of Fock-matrix elements between constructed orbitals, not an excitation or ionisation energy. The projected bond orbital is also not orthogonalised to the atomic cores, and this core admixture raises the gap and lowers the estimate.

## Program and output

```python
"""Torsional law of beta-silyl cation stabilisation.

Result under test: a C-Si bond next to an empty p orbital stabilises a cation
by A_Si*cos(theta)^2, A_Si = 2*K0^2/gap; with two C-H bonds on the same carbon
    D(theta) = 1.5*A_H + (A_Si - A_H)*cos(theta)^2.
theta : angle between the p axis and the plane C(alpha)-C(beta)-Si
K0    : coupling of bond orbital and p orbital at theta = 0
gap   : energy of the empty p orbital minus energy of the bond orbital
D     : stabilisation, positive; A_Si, A_H : values for one aligned bond
The molecule is H3Si-CH2-CH2(+), RHF/6-31G(d), rigid rotation. D is found by
deleting all functions on C(alpha) that are odd in the cation plane.
Frame: C(alpha) at the origin, C(beta) on +z, empty p orbital along x.
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import eigh
from pyscf import gto, scf, mp

HARTREE_J = const.physical_constants["Hartree energy"][0]
KJ = HARTREE_J * const.N_A / 1000.0
EV = HARTREE_J / const.e
R_CC, R_CSI, R_CH, R_SIH = 1.45, 1.90, 1.09, 1.48   # angstrom, round values
TETRA = np.degrees(np.arccos(-1.0 / 3.0))
WEIGHT_C, WEIGHT_SI = 0.8, 0.6                       # trial bond polarity


def direction(bend_deg, azimuth_deg):
    """Unit vector from C(beta); bend is measured from C(beta)->C(alpha)."""
    a, f = np.radians([bend_deg, azimuth_deg])
    return np.array([np.sin(a) * np.cos(f), np.sin(a) * np.sin(f), -np.cos(a)])


def geometry(theta, silyl=True, bend=TETRA):
    beta = np.array([0.0, 0.0, R_CC])
    atoms = [("C", np.zeros(3)), ("C", beta)]
    axis = direction(bend, theta)
    if silyl:
        si = beta + R_CSI * axis
        atoms.append(("Si", si))
        e1 = np.array([0.0, 0.0, -1.0])
        e1 = e1 - (e1 @ axis) * axis
        e1 /= np.linalg.norm(e1)
        e2 = np.cross(axis, e1)
        for turn in np.radians([60.0, 180.0, 300.0]):
            side = np.cos(turn) * e1 + np.sin(turn) * e2
            atoms.append(("H", si + R_SIH * (axis / 3 + np.sqrt(8) / 3 * side)))
    else:
        atoms.append(("H", beta + R_CH * axis))
    for shift in (120.0, -120.0):
        atoms.append(("H", beta + R_CH * direction(TETRA, theta + shift)))
    for sign in (1, -1):
        atoms.append(("H", R_CH * np.array([0, sign * np.sqrt(3) / 2, -0.5])))
    return [(s, tuple(x)) for s, x in atoms]


def molecule(atoms, basis, charge=1):
    return gto.M(atom=atoms, basis=basis, charge=charge, unit="Angstrom",
                 verbose=0)


def solve_hf(mol, eri, keep, density):
    """RHF with orbitals restricted to the basis functions in keep."""
    hcore = mol.intor("int1e_kin") + mol.intor("int1e_nuc")
    overlap = mol.intor("int1e_ovlp")
    block = np.ix_(keep, keep)
    s = overlap[block]
    val, vec = np.linalg.eigh(s)
    x = vec / np.sqrt(val)
    nocc = mol.nelectron // 2
    focks, errors = [], []
    for cycle in range(80):
        vj, vk = scf.hf.dot_eri_dm(eri, density, hermi=1)
        fock = hcore + vj - 0.5 * vk
        f = fock[block]
        if cycle > 0:
            d = density[block]
            err = x.T @ (f @ d @ s - s @ d @ f) @ x
            if abs(err).max() < 1e-6:
                energy = 0.5 * np.sum(density * (hcore + fock))
                return energy + mol.energy_nuc(), fock, density
            focks = (focks + [f])[-8:]
            errors = (errors + [err.ravel()])[-8:]
            n = len(focks)
            if n > 1:
                gram = np.array([[p @ q for q in errors] for p in errors])
                lhs = np.ones((n + 1, n + 1))
                lhs[:n, :n] = gram / gram.diagonal().max()
                lhs[n, n] = 0.0
                rhs = np.zeros(n + 1)
                rhs[n] = 1.0
                mix = np.linalg.lstsq(lhs, rhs, rcond=1e-15)[0][:n]
                f = sum(m * g for m, g in zip(mix, focks))
        _, c = np.linalg.eigh(x.T @ f @ x)
        occupied = x @ c[:, :nocc]
        density = np.zeros_like(hcore)
        density[block] = 2.0 * occupied @ occupied.T
    raise AssertionError("self-consistent field did not converge")


def full_and_deleted(mol):
    eri = mol.intor("int2e", aosym="s8")
    everything = np.arange(mol.nao)
    odd = [i for i, lab in enumerate(mol.ao_labels(fmt=False))
           if lab[0] == 0 and lab[3] in ("x", "xy", "xz")]
    assert len(odd) == 4                      # two p and two d functions
    keep = np.setdiff1d(everything, odd)
    full = solve_hf(mol, eri, everything, scf.hf.init_guess_by_minao(mol))
    return full, solve_hf(mol, eri, keep, full[2])


def trial_orbitals(mini, theta):
    """Minimal-basis C-Si bond orbital (two sp3 hybrids) and empty p."""
    where = {(l[0], l[2] + l[3]): i
             for i, l in enumerate(mini.ao_labels(fmt=False))}
    axis = direction(TETRA, theta)
    bond, empty = np.zeros(mini.nao), np.zeros(mini.nao)
    bond[where[1, "2s"]] = 0.5 * WEIGHT_C
    bond[where[2, "3s"]] = 0.5 * WEIGHT_SI
    for k, name in enumerate("xyz"):
        bond[where[1, "2p" + name]] = np.sqrt(0.75) * WEIGHT_C * axis[k]
        bond[where[2, "3p" + name]] = -np.sqrt(0.75) * WEIGHT_SI * axis[k]
    empty[where[0, "2px"]] = 1.0
    s = mini.intor("int1e_ovlp")
    return bond / np.sqrt(bond @ s @ bond), empty, s


def pair_integrals(symbol, shell, distance):
    """Overlaps of carbon at the origin with a second atom on +z."""
    m = molecule([("C", (0, 0, 0)), (symbol, (0, 0, distance))], "sto-3g", 0)
    w = {(l[0], l[2] + l[3]): i for i, l in enumerate(m.ao_labels(fmt=False))}
    s = m.intor("int1e_ovlp")

    def get(a, b):
        return s[w[0, "2" + a], w[1, shell + b]]
    return {"ss": get("s", "s"), "s_pz": get("s", "pz"), "pz_s": get("pz", "s"),
            "sigma": get("pz", "pz"), "pi": get("px", "px")}


# ---- overlap: rotated orbitals against the two-centre formula ----
angles = np.arange(0.0, 91.0, 15.0)
cosine = np.cos(np.radians(angles))
direct = []
for th in angles:
    mini = molecule(geometry(th), "sto-3g")
    bond, empty, s_mini = trial_orbitals(mini, th)
    direct.append(empty @ s_mini @ bond)
direct = np.array(direct)
axis0 = direction(TETRA, 0.0)
to_si = np.array([0, 0, R_CC]) + R_CSI * axis0
dist_si = np.linalg.norm(to_si)
unit_si = to_si / dist_si
cc = pair_integrals("C", "2", R_CC)
csi = pair_integrals("Si", "3", R_CSI)
far = pair_integrals("Si", "3", dist_si)
hyb = (0.25 * csi["ss"] + np.sqrt(3) / 4 * (csi["pz_s"] - csi["s_pz"])
       - 0.75 * csi["sigma"])
norm = np.sqrt(WEIGHT_C**2 + WEIGHT_SI**2 + 2 * WEIGHT_C * WEIGHT_SI * hyb)
part_c = WEIGHT_C * np.sqrt(0.75) * axis0[0] * cc["pi"] / norm
along = -unit_si[0] * (axis0 @ unit_si)
p_part = along * far["sigma"] + (-axis0[0] - along) * far["pi"]
part_si = WEIGHT_SI * (0.5 * unit_si[0] * far["pz_s"]
                       + np.sqrt(0.75) * p_part) / norm
S0 = part_c + part_si
assert np.allclose(direct, S0 * cosine, atol=1e-7)

# ---- second-order energy with overlap: error must fall as coupling^2 ----
rel = []
for scale in (0.10, 0.05):
    e_b, e_p, h, s = -12.0, -4.0, -3.0 * scale, 0.15 * scale
    low = eigh([[e_b, h], [h, e_p]], [[1, s], [s, 1]], eigvals_only=True)[0]
    second = 2 * (h - e_b * s)**2 / (e_p - e_b)
    rel.append(abs(2 * (e_b - low) / second - 1))
assert rel[1] < 0.01 and 3.5 < rel[0] / rel[1] < 4.5

# ---- three donors sharing one acceptor, by diagonalisation ----
k_si, k_h, g_si, g_h = 0.4, 0.3, 8.0, 10.0
a_si, a_h = 2 * k_si**2 / g_si, 2 * k_h**2 / g_h
for th in np.radians(np.arange(0, 181, 10)):
    m = np.diag([-g_si, -g_h, -g_h, 0.0])
    turn = th + np.radians([0, 120, -120])
    m[3, :3] = m[:3, 3] = np.array([k_si, k_h, k_h]) * np.cos(turn)
    gain = 2 * (-g_si - 2 * g_h - np.linalg.eigvalsh(m)[:3].sum())
    law = 1.5 * a_h + (a_si - a_h) * np.cos(th)**2
    assert abs(gain / law - 1) < 0.01         # fourth-order terms remain


def two_level_gain(k, gap):
    return -2 * np.linalg.eigvalsh([[0.0, k], [k, gap]])[0]


t_small = 0.01
ratio = (two_level_gain(np.sqrt(t_small / 2), 1.0)
         / two_level_gain(np.sqrt(t_small), 1.0))
assert abs(ratio - 0.5 * (1 + t_small / 2)) < 1e-4

# ---- the silyl cation: full and deleted calculations ----
E_full, E_del, K, gap = [], [], [], []
for th in angles:
    mol = molecule(geometry(th), "6-31g*")
    full, cut = full_and_deleted(mol)
    E_full.append(full[0])
    E_del.append(cut[0])
    mini = molecule(geometry(th), "sto-3g")
    bond, empty, _ = trial_orbitals(mini, th)
    cross = gto.intor_cross("int1e_ovlp", mol, mini)
    s = mol.intor("int1e_ovlp")
    projector = 0.5 * cut[2]
    b = projector @ cross @ bond
    b /= np.sqrt(b @ s @ b)
    p = np.linalg.solve(s, cross @ empty)
    p -= projector @ s @ p
    p /= np.sqrt(p @ s @ p)
    K.append(b @ cut[1] @ p * EV)
    gap.append((p @ cut[1] @ p - b @ cut[1] @ b) * EV)
E_full, E_del, K, gap = map(np.array, (E_full, E_del, K, gap))
D = (E_del - E_full) * KJ
E_rel = (E_full - E_full[0]) * KJ
amp_D, barrier = D[0] - D[-1], E_rel[-1]
law_D = D[-1] + amp_D * cosine**2
law_E = barrier * (1 - cosine**2)
dev_D = abs(D - law_D).max() / amp_D
dev_E = abs(E_rel - law_E).max() / barrier
dev_K = abs(K / K[0] - cosine).max()
assert amp_D > 0 and barrier > 0
# higher harmonics are physically present; the law claims only dominance
assert dev_K < 0.08 and dev_D < 0.10 and dev_E < 0.15
waves = np.cos(np.outer(np.radians(angles), [0, 2, 4, 6]))
har_D = np.linalg.lstsq(waves, D, rcond=None)[0]
har_E = np.linalg.lstsq(waves, E_rel, rcond=None)[0]

# ---- three equal donors: ethyl cation ----
D_ethyl = []
for th in (0.0, 15.0, 30.0):
    full, cut = full_and_deleted(molecule(geometry(th, silyl=False), "6-31g*"))
    D_ethyl.append((cut[0] - full[0]) * KJ)
spread = max(D_ethyl) - min(D_ethyl)
assert spread < 0.03 * amp_D

# ---- what the rigid Hartree-Fock model leaves out ----
mp2 = []
for th, own in ((0.0, E_full[0]), (90.0, E_full[-1])):
    mf = scf.RHF(molecule(geometry(th), "6-31g*"))
    mf.conv_tol = 1e-10
    mf.kernel()
    assert abs(mf.e_tot - own) < 1e-6         # independent solver agrees
    mp2.append(mf.e_tot + mp.MP2(mf).kernel()[0])
barrier_mp2 = (mp2[1] - mp2[0]) * KJ
bending = {}
for th, start in ((0.0, E_full[0]), (90.0, E_full[-1])):
    for bend in (100.0, 90.0):
        mol = molecule(geometry(th, bend=bend), "6-31g*")
        e = solve_hf(mol, mol.intor("int2e", aosym="s8"), np.arange(mol.nao),
                     scf.hf.init_guess_by_minao(mol))[0]
        bending[th, bend] = (e - start) * KJ

A_H = D[-1] / 1.5
A_Si = D[0] - 0.5 * A_H
t_mol = (K[0] / gap[0])**2
mid = two_level_gain(K[0] / np.sqrt(2), gap[0]) / two_level_gain(K[0], gap[0])
print(f"C-C, C-Si, C-H, Si-H lengths: {R_CC} {R_CSI} {R_CH} {R_SIH} angstrom")
print(f"C-C-Si angle: {TETRA:.2f} deg")
print(f"trial bond weights C, Si: {WEIGHT_C} {WEIGHT_SI}")
print(f"C(alpha)-Si distance: {dist_si:.3f} angstrom")
print(f"overlap S0: {S0:.4f}; C part {part_c:.4f}, Si part {part_si:.4f}")
print(f"largest error of S0*cos: {abs(direct - S0 * cosine).max():.1e}")
print("theta/deg  S  K/eV  gap/eV")
for row in zip(angles, direct, K * np.sign(K[0]), gap):
    print("%5.0f %9.4f %8.3f %8.3f" % row)
print("theta/deg  D  D_law  E_rel  E_law  (kJ/mol)")
for row in zip(angles, D, law_D, E_rel, law_E):
    print("%5.0f %8.2f %8.2f %8.2f %8.2f" % row)
print(f"largest deviation of K/K0 from cos: {dev_K:.4f}")
print(f"largest deviation of D from law / amplitude: {dev_D:.4f}")
print(f"largest deviation of E from law / barrier: {dev_E:.4f}")
print("D harmonics 0,2,4,6 (kJ/mol):", *[f"{v:.2f}" for v in har_D])
print("E harmonics 0,2,4,6 (kJ/mol):", *[f"{v:.2f}" for v in har_E])
print(f"A_Si - A_H: {amp_D:.1f} kJ/mol = {amp_D / const.calorie:.1f} kcal/mol")
print(f"A_H from theta=90: {A_H:.1f} kJ/mol; A_Si: {A_Si:.1f} kJ/mol")
print(f"2*K0^2/gap: {2 * K[0]**2 / gap[0] * EV**-1 * KJ:.1f} kJ/mol")
print(f"two-level gain: {two_level_gain(K[0], gap[0]) / EV * KJ:.1f} kJ/mol")
print(f"t = (K0/gap)^2: {t_mol:.4f}")
print(f"two-level D(45)/D(0): {mid:.4f}")
print(f"computed (D(45)-D(90))/(D(0)-D(90)): {(D[3] - D[-1]) / amp_D:.4f}")
print(f"RHF barrier: {barrier:.1f} kJ/mol"
      f" = {barrier / const.calorie:.1f} kcal/mol")
print(f"deleted state, E(90)-E(0): {(E_del[-1] - E_del[0]) * KJ:.1f} kJ/mol")
print(f"MP2 barrier, same geometries: {barrier_mp2:.1f} kJ/mol")
print("ethyl D at 0,15,30 deg (kJ/mol):", *[f"{v:.3f}" for v in D_ethyl])
print(f"ethyl A_H = D/1.5: {np.mean(D_ethyl) / 1.5:.1f} kJ/mol")
for (th, bend), e in bending.items():
    print(f"theta {th:.0f}, C-C-Si closed to {bend:.0f} deg: {e:+.1f} kJ/mol")
print("PASS")
```

It prints:

```
C-C, C-Si, C-H, Si-H lengths: 1.45 1.9 1.09 1.48 angstrom
C-C-Si angle: 109.47 deg
trial bond weights C, Si: 0.8 0.6
C(alpha)-Si distance: 2.748 angstrom
overlap S0: 0.1403; C part 0.1029, Si part 0.0374
largest error of S0*cos: 2.8e-17
theta/deg  S  K/eV  gap/eV
    0    0.1403    1.606   27.221
   15    0.1355    1.551   27.201
   30    0.1215    1.392   27.146
   45    0.0992    1.137   27.072
   60    0.0701    0.805   26.999
   75    0.0363    0.417   26.946
   90    0.0000   -0.000   26.927
theta/deg  D  D_law  E_rel  E_law  (kJ/mol)
    0   103.77   103.77     0.00     0.00
   15   100.69   100.15     3.98     4.61
   30    91.95    90.28    15.21    17.20
   45    79.17    76.79    31.51    34.40
   60    65.23    63.29    49.22    51.60
   75    54.11    53.42    63.33    64.19
   90    49.80    49.80    68.80    68.80
largest deviation of K/K0 from cos: 0.0013
largest deviation of D from law / amplitude: 0.0442
largest deviation of E from law / barrier: 0.0420
D harmonics 0,2,4,6 (kJ/mol): 77.99 26.89 -1.19 0.09
E harmonics 0,2,4,6 (kJ/mol): 32.94 -34.27 1.45 -0.13
A_Si - A_H: 54.0 kJ/mol = 12.9 kcal/mol
A_H from theta=90: 33.2 kJ/mol; A_Si: 87.2 kJ/mol
2*K0^2/gap: 18.3 kJ/mol
two-level gain: 18.2 kJ/mol
t = (K0/gap)^2: 0.0035
two-level D(45)/D(0): 0.5009
computed (D(45)-D(90))/(D(0)-D(90)): 0.5442
RHF barrier: 68.8 kJ/mol = 16.4 kcal/mol
deleted state, E(90)-E(0): 14.8 kJ/mol
MP2 barrier, same geometries: 90.3 kJ/mol
ethyl D at 0,15,30 deg (kJ/mol): 53.017 53.026 53.036
ethyl A_H = D/1.5: 35.4 kJ/mol
theta 0, C-C-Si closed to 100 deg: +8.2 kJ/mol
theta 0, C-C-Si closed to 90 deg: +31.0 kJ/mol
theta 90, C-C-Si closed to 100 deg: +23.5 kJ/mol
theta 90, C-C-Si closed to 90 deg: +79.9 kJ/mol
PASS
```
